# Superconformal filling with a consumed inhibitor: comments in the margin

The statement under comment concerns a hole whose wall is coated at the rate

$$R=\frac{k_p c_p}{1+Kc_i},$$

where $c_p$ is the concentration of the depositing species and $c_i$ that of an inhibitor consumed at the wall. It says that $R$ rises with depth $z$ where

$$\frac{1}{\lambda_i}\,\frac{Kc_i}{1+Kc_i}>\left|\frac{d\ln c_p}{dz}\right| ,$$

and that the inhibited zone ends at $z_1=\lambda_i\ln(Kc_{i0})$.

**Premises.** The hole is a blind cylinder of diameter $d$ and depth $L$, with $z=0$ at the mouth and $z=L$ at the closed end. Concentrations are steady and uniform over each cross-section, and they are held at $c_{p0}$ and $c_{i0}$ at the mouth. Transport is by diffusion alone, with coefficients $D_p$ and $D_i$. The end disc takes up nothing, so both concentration slopes vanish at $z=L$. The coefficients $k_p$, $k_i$ and $K$ are the same along the whole wall, and the shape is that of one instant. Unless Comment 6 says otherwise, the wall consumes inhibitor at the rate $k_ic_i$ per area. The abbreviations are $u=Kc_i$, $u_0=Kc_{i0}$, $u_L=u(L)$ and $\theta=u/(1+u)$, the blocked fraction of the wall. "Superconformal at $z$" means $dR/dz>0$ there.

## Comment 1, on "decaying over $\lambda_i$"

**Problem.** Find $\lambda_i$ for any diffusivity, recover the form for Knudsen flow, and find the profile in a hole of finite depth.

**Solution.** A slice of thickness $dz$ has the cross-section $\pi d^2/4$ and the wall area $\pi d\,dz$. Diffusive gain equals wall loss:

$$\frac{\pi d^2}{4}D_i\frac{d^2c_i}{dz^2}=\pi d\,k_ic_i
\quad\Rightarrow\quad
\frac{d^2c_i}{dz^2}=\frac{c_i}{\lambda_i^2},\qquad \lambda_i^2=\frac{D_id}{4k_i}.$$

For a gas in Knudsen flow, put $D_i=\bar v d/3$ and $k_i=s_i\bar v/4$, with mean speed $\bar v$ and small sticking probability $s_i$. The speed cancels, and $\lambda_i=d/\sqrt{3s_i}$.

In a liquid $D_i$ does not contain $d$. At fixed $k_i$ the decay length then grows as $\sqrt d$, whereas in Knudsen flow at fixed $s_i$ it grows as $d$.

With zero slope at the closed end,

$$c_i=c_{i0}\,\frac{\cosh[(L-z)/\lambda_i]}{\cosh(L/\lambda_i)} .$$

For $L\to\infty$ at fixed $z$ this becomes $c_{i0}e^{-z/\lambda_i}$. The plain exponential thus belongs to the deep hole.

## Comment 2, on "the rate rises with depth where"

**Problem.** Derive the inequality and find what replaces $1/\lambda_i$ when the hole has finite depth.

**Solution.** Differentiate $\ln R=\ln k_p+\ln c_p-\ln(1+u)$:

$$\frac{d\ln R}{dz}=\frac{d\ln c_p}{dz}-\frac{1}{1+u}\frac{du}{dz}
=\frac{d\ln c_p}{dz}+\theta\left|\frac{d\ln c_i}{dz}\right| ,$$

because $c_i$ falls with depth. The first term is negative or zero, since the wall consumes the depositing species. The rate therefore rises exactly where the second term exceeds the size of the first.

In the deep hole $|d\ln c_i/dz|=1/\lambda_i$, which gives the stated inequality. In the finite hole Comment 1 gives

$$\left|\frac{d\ln c_i}{dz}\right|=\frac{1}{\lambda_i}\tanh\frac{L-z}{\lambda_i}.$$

The factor $\theta$ is less than 1. A stronger inhibitor (larger $K$) can therefore raise the left side of the inequality no higher than $1/\lambda_i$. Beyond that, a steeper rise needs a shorter decay length.

## Comment 3, on "the inhibited zone ends"

**Problem.** Say what ends at $z_1$. Then find where $R$ peaks in a deep hole if $c_p$ falls as $e^{-z/\ell}$ with constant $\ell>\lambda_i$.

**Solution.** The end is defined by $u=1$, where half the wall is blocked and $R$ is half of $k_pc_p$. With $u=u_0e^{-z/\lambda_i}$ this lies at $z_1=\lambda_i\ln u_0$, which is inside the hole only if $u_0>1$.

In a finite hole with $u_L<1<u_0$ the same definition gives

$$z_1=L-\lambda_i\,\mathrm{arcosh}\frac{\cosh(L/\lambda_i)}{u_0}.$$

The change from blocked to open wall is not sharp. In a deep hole the ratio $R/(k_pc_p)=1/(1+u)$ climbs from one tenth at $u=9$ to nine tenths at $u=1/9$, which takes a distance $2\lambda_i\ln 9$ whatever the value of $u_0>9$.

Nor does the rise of $R$ stop at $z_1$. It stops where $\theta/\lambda_i=1/\ell$, that is, at $u=\lambda_i/(\ell-\lambda_i)$:

$$z_{\rm peak}=\lambda_i\ln\!\left[u_0\left(\frac{\ell}{\lambda_i}-1\right)\right],$$

provided the bracket exceeds 1. If it does not, $R$ falls from the mouth on. The peak lies deeper than $\lambda_i\ln u_0$ if $\ell>2\lambda_i$, and shallower if $\ell<2\lambda_i$.

## Comment 4, on "$|d\ln c_p/dz|$"

**Problem.** The slope of $c_p$ is not a free parameter, because the inhibited wall itself sets the consumption. Bound the slope without solving for $c_p$.

**Solution.** The slice balance for the depositing species is

$$\frac{d^2c_p}{dz^2}=\frac{c_p}{\lambda_p^2(1+u)},\qquad \lambda_p^2=\frac{D_pd}{4k_p}.$$

Integrate from $z$ to the closed end, where the slope is zero:

$$-\frac{dc_p}{dz}=\frac{1}{\lambda_p^2}\int_z^L\frac{c_p}{1+u}\,dz'.$$

So $c_p$ falls with depth, and under the integral $c_p(z')\le c_p(z)$. Hence

$$\left|\frac{d\ln c_p}{dz}\right|\le\frac{1}{\lambda_p^2}\int_z^L\frac{dz'}{1+u}.$$

If the inhibitor term of Comment 2 exceeds this bound, the hole is superconformal at $z$. A second integration, from mouth to end, with the order of the integrals exchanged and $c_p\le c_{p0}$ inserted, bounds the total depletion:

$$1-\frac{c_p(L)}{c_{p0}}\le\delta,\qquad \delta=\frac{1}{\lambda_p^2}\int_0^L\frac{z\,dz}{1+u}.$$

Inhibition deeper than $z$ lowers the bound on the slope at $z$, and inhibition at any depth lowers $\delta$.

## Comment 5, on the step from one depth to the whole hole

**Problem.** The inequality tests one depth at a time. Find the condition for $R$ to rise all the way from mouth to end.

**Solution.** Write the slope of $R$ as

$$\frac{dR}{dz}=\frac{k_pW}{(1+u)^2},\qquad W=(1+u)\frac{dc_p}{dz}-c_p\frac{du}{dz}.$$

In $dW/dz$ the products of first derivatives cancel. The two balance equations supply the second derivatives:

$$\frac{dW}{dz}=(1+u)\frac{d^2c_p}{dz^2}-c_p\frac{d^2u}{dz^2}
=-\frac{c_p}{\lambda_i^2}(u-\rho),\qquad
\rho=\frac{\lambda_i^2}{\lambda_p^2}=\frac{k_pD_i}{k_iD_p}.$$

Both slopes vanish at the end, so $W(L)=0$ and

$$W(z)=\frac{1}{\lambda_i^2}\int_z^Lc_p\,(u-\rho)\,dz'.$$

Since $u$ decreases with depth, three cases follow.

- If $u_L\ge\rho$, the integrand is positive above the end, and $R$ rises at every $z<L$.
- If $u_0\le\rho$, the integrand is negative below the mouth, and $R$ falls at every $z<L$.
- If $u_L<\rho<u_0$, then $W$ is negative near the end and can change sign once at most, above the depth where $u=\rho$. The rate either has a single interior maximum or falls from the mouth on.

A rise through the whole hole thus requires $u_L\ge\rho$, and this also suffices. With $u_L=u_0/\cosh(L/\lambda_i)$ and $u_0>\rho$ the condition becomes a greatest depth:

$$L\le L_{\max}=\lambda_i\,\mathrm{arcosh}\frac{u_0}{\rho}.$$

The diameter cancels from $\rho$ and enters $L_{\max}$ through $\lambda_i$ alone. Some inhibitor must survive to the end: if $u_L$ drops below $\rho$, the rate near the end falls with depth.

## Comment 6, on the word "consumed"

**Problem.** The loss $k_ic_i$ takes no notice of blocked sites. Suppose instead that inhibitor adsorbs on free sites alone, at the rate $k_ic_i(1-\theta)$, and is destroyed there at a rate proportional to $\theta$. What changes?

**Solution.** The steady site balance sets the two rates equal. It gives $\theta/(1-\theta)$ proportional to $c_i$, which is again $\theta=Kc_i/(1+Kc_i)$. The rate law for $R$ survives, but the inhibitor loss is now $k_ic_i/(1+u)$, so that

$$\lambda_i^2\frac{d^2u}{dz^2}=\frac{u}{1+u}=\theta .$$

*Deep hole.* Multiply by $2\,du/dz$ and integrate, with $u$ and its slope vanishing far down:

$$\lambda_i^2\left(\frac{du}{dz}\right)^2=2\,[u-\ln(1+u)],\qquad
z_1=\lambda_i\int_1^{u_0}\frac{du}{\sqrt{2[u-\ln(1+u)]}}.$$

For $u>0$ one has $\ln(1+u)>u-u^2/2$, so the integrand exceeds $1/u$. The inhibited zone is longer than $\lambda_i\ln u_0$.

*Finite hole.* Because $\theta<1$, the second derivative of $u$ stays below $1/\lambda_i^2$. Two integrations from the end, where the slope is zero, give $u_0-u_L<L^2/(2\lambda_i^2)$. Since $c_p(L)\le c_{p0}$, the gain in rate is limited when $L^2/(2\lambda_i^2)<u_0$:

$$\frac{R(L)}{R(0)}<\frac{1+u_0}{1+u_0-L^2/(2\lambda_i^2)} .$$

*Whole hole.* The steps of Comment 5 now lead to $\theta-\rho$ in place of $u-\rho$. The rate rises from mouth to end if and only if $\theta(L)\ge\rho$.

## Comment 7, on nickel plating with a polymeric suppressor

**Problem.** A model via of diameter 500 nm and depth 5000 nm is plated with nickel from divalent ions. A polymeric suppressor is the inhibitor, consumed at the rate $k_ic_i$. The ion concentration at the mouth is 1000 mol/m³. The following parameters are assumed.

| Assumed parameter | Value |
|---|---|
| suppressor diffusivity $D_i$ | 5 × 10⁻⁷ cm²/s |
| nickel ion diffusivity $D_p$ | 6 × 10⁻⁶ cm²/s |
| suppressor consumption coefficient $k_i$ | 6 × 10⁻⁴ cm/s |
| suppressor strength at the mouth $u_0=Kc_{i0}$ | 50 |
| current density $j_0$ on a clean wall at $c_{p0}$ | 100 A/m² |

All current deposits metal, migration of the ions is left out, and the potential is uniform along the wall. Is the via superconformal, where does the inhibited zone end, and what would the site-limited loss of Comment 6 change?

**Solution.** *Lengths.* Two electrons reduce one ion, so Faraday's law gives

$$k_p=\frac{j_0}{2Fc_{p0}},$$

which is 5.18 × 10⁻⁵ cm/s. With the liquid diffusivities, the decay length is $\lambda_i=\sqrt{D_id/(4k_i)}=$ 1020 nm, and $\lambda_p=\sqrt{D_pd/(4k_p)}=$ 1.20 × 10⁴ nm.

*At the mouth.* The inhibitor term of Comment 2 is 9.60 × 10⁻⁴ nm⁻¹. The bound of Comment 4 on $|d\ln c_p/dz|$ is 8.37 × 10⁻⁶ nm⁻¹. The inhibitor term is the larger, so the rate rises from the mouth inward.

*Over the whole via.* The threshold is $\rho=$ 0.00720, and the suppressor strength at the end is $u_L=$ 0.745. Since $u_L>\rho$, the rate rises all the way down. With the other parameters unchanged, this remains so up to the depth $L_{\max}=$ 9740 nm. In a deeper via the rate near the end falls with depth.

*End of the inhibited zone.* The deep-hole formula $\lambda_i\ln u_0$ gives 3990 nm. The finite-hole formula of Comment 3 gives 4180 nm. Both lie inside the via, so its lowest part is less than half blocked.

*Gain in rate.* From the rate law,

$$\frac{R(L)}{R(0)}=\frac{c_p(L)}{c_{p0}}\,\frac{1+u_0}{1+u_L}.$$

Comment 4 places the first factor between $1-\delta$ and 1, with $\delta=$ 0.0302. The end of the side wall is therefore plated between 28.3 and 29.2 times as fast as the mouth.

*Site-limited loss.* With the same parameters, $L^2/(2\lambda_i^2)=$ 12.0, so $u_L$ exceeds 38.0. More than half of the wall is then blocked at every depth, and the inhibited zone does not end inside the via. Since $\theta(L)>\rho$, the rate still rises from mouth to end, but $R(L)/R(0)$ stays below 1.31.

In this model both loss laws make the via superconformal. The large gain in rate belongs to the loss $k_ic_i$, under which the suppressor strength falls below 1 before the end is reached.